# Why a High f_T Does Not Guarantee Power Gain in Graphene Transistors: verification in Python

```python
"""
Result under test: a transistor's current-gain cutoff f_T does not fix its
maximum oscillation frequency f_max. Without contact resistance
    f_T = gm/(2 pi C),  f_max = f_T / (2 sqrt(Rg (gds + 2 pi f_T Cgd))),
and with source and drain resistance f_max solves a quadratic in omega^2.
Symbols: gm transconductance, gds output conductance, Cgs and Cgd gate-source
and gate-drain capacitance, C = Cgs + Cgd, Rg, Rs, Rd series resistances,
Ri channel charging resistance, tau transit delay, U unilateral power gain.
f_max is the frequency above which the two-port is passive.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

GHZ = 1e9


def two_port(f, d):
    """Admittance matrix by nodal analysis; zero resistances merge nodes."""
    w = 2 * np.pi * f
    gate = 2 if d["Rg"] > 0 else 0
    drain = 3 if d["Rd"] > 0 else 1
    source = 4 if d["Rs"] > 0 else 5          # node 5 is ground
    Y = np.zeros((6, 6), complex)

    def connect(a, b, y):
        Y[a, a] += y
        Y[b, b] += y
        Y[a, b] -= y
        Y[b, a] -= y

    for outer, inner, name in ((0, gate, "Rg"), (1, drain, "Rd"),
                               (5, source, "Rs")):
        if d[name] > 0:
            connect(outer, inner, 1 / d[name])
    charging = 1 + 1j * w * d.get("Ri", 0.0) * d["Cgs"]
    connect(gate, source, 1j * w * d["Cgs"] / charging)
    connect(gate, drain, 1j * w * d["Cgd"])
    connect(drain, source, d["gds"])
    gm = d["gm"] * np.exp(-1j * w * d.get("tau", 0.0)) / charging
    Y[drain, gate] += gm
    Y[drain, source] -= gm
    Y[source, gate] -= gm
    Y[source, source] += gm
    return eliminate(Y, [n for n in (gate, drain, source) if n in (2, 3, 4)])


def eliminate(Y, inner):
    """Keep ports 0 and 1, remove the listed internal nodes."""
    ports = [0, 1]
    if not inner:
        return Y[np.ix_(ports, ports)]
    return (Y[np.ix_(ports, ports)] - Y[np.ix_(ports, inner)]
            @ np.linalg.solve(Y[np.ix_(inner, inner)],
                              Y[np.ix_(inner, ports)]))


def sliced_gate(f, d, end_to_end, slices=40):
    """Gate metal as a resistive line feeding many transistor slices."""
    piece = two_port(f, dict(d, Rg=0.0)) / slices
    Y = np.zeros((slices + 2, slices + 2), complex)
    previous = 0
    for k in range(slices):
        node = k + 2
        g = slices / end_to_end * (2 if k == 0 else 1)
        Y[previous, previous] += g
        Y[node, node] += g
        Y[previous, node] -= g
        Y[node, previous] -= g
        Y[np.ix_([node, 1], [node, 1])] += piece
        previous = node
    return eliminate(Y, list(range(2, slices + 2)))


def passivity_margin(Y):
    return np.linalg.eigvalsh((Y + Y.conj().T) / 2)[0]


def fmax_numeric(network):
    """Highest frequency at which the network can still deliver power."""
    grid = np.geomspace(1e9, 3e12, 160)
    active = [passivity_margin(network(f)) < 0 for f in grid]
    last = np.flatnonzero(active)[-1]
    return brentq(lambda f: passivity_margin(network(f)),
                  grid[last], grid[last + 1], rtol=1e-12)


def unilateral_gain(Y):
    R = Y.real
    return abs(Y[1, 0] - Y[0, 1])**2 / (
        4 * (R[0, 0] * R[1, 1] - R[0, 1] * R[1, 0]))


def current_gain(Y):
    return abs(Y[1, 0] / Y[0, 0])


def best_matched_gain(Y):
    """Search all passive loads for the largest output/input power ratio."""
    size = abs(Y[1, 1])

    def negative_gain(z):
        load = Y[1, 1].real * np.exp(z[0]) + 1j * size * z[1]
        v2 = -Y[1, 0] / (Y[1, 1] + load)
        power_in = (Y[0, 0] + Y[0, 1] * v2).real
        return -abs(v2)**2 * load.real / power_in

    best = minimize(negative_gain, [0.0, -Y[1, 1].imag / size],
                    method="Nelder-Mead",
                    options=dict(xatol=1e-9, fatol=1e-12, maxiter=4000))
    return -best.fun


def loss_terms(d):
    C = d["Cgs"] + d["Cgd"]
    A = C * d["gds"] + d["gm"] * d["Cgd"]
    S = d["Rg"] * d["Rs"] + d["Rg"] * d["Rd"] + d["Rs"] * d["Rd"]
    K = (d["Rg"] * C * A + d["Rs"] * d["Cgs"]**2 * d["gds"]
         + d["Rd"] * d["Cgd"]**2 * (d["gm"] + d["gds"]) + S * A**2)
    return K, S * (d["Cgs"] * d["Cgd"])**2


def gain_formula(f, d):
    K, Q = loss_terms(d)
    w2 = (2 * np.pi * f)**2
    return d["gm"]**2 / (4 * w2 * (K + w2 * Q))


def fmax_formula(d):
    K, Q = loss_terms(d)
    w2 = d["gm"]**2 / (2 * (K + np.sqrt(K**2 + Q * d["gm"]**2)))
    return np.sqrt(w2) / (2 * np.pi)


def ft_formula(d):
    C, R = d["Cgs"] + d["Cgd"], d["Rs"] + d["Rd"]
    return d["gm"] / (2 * np.pi * (C * (1 + d["gds"] * R)
                                   + d["gm"] * d["Cgd"] * R))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- example: graphene on SiC, rough typical parameters
length, width, sheet = 100e-9, 30e-6, 3.0
um = width / 1e-6


def gate_resistance(fingers):
    return sheet * (width / fingers) / length / 3 / fingers


dev = dict(gm=0.5e-3 * um, gds=0.3e-3 * um, Cgs=0.5e-15 * um,
           Cgd=0.3e-15 * um, Rg=gate_resistance(1),
           Rs=200 / um, Rd=200 / um)
bare = dict(dev, Rs=0.0, Rd=0.0)
ft, fmax = ft_formula(dev), fmax_formula(dev)
ft0, fmax0 = ft_formula(bare), fmax_formula(bare)

# ---- closed forms against nodal analysis, example and random devices
rng = np.random.default_rng(5)
for trial in range(25):
    d = {k: v * 3**rng.uniform(-1, 1) for k, v in dev.items()}
    f = 10**rng.uniform(0, 2.3) * GHZ
    assert close(unilateral_gain(two_port(f, d)), gain_formula(f, d), 1e-7)
    assert close(1e7 * current_gain(two_port(1e7, d)), ft_formula(d), 1e-5)
    if trial < 6:
        assert close(fmax_numeric(lambda x: two_port(x, d)),
                     fmax_formula(d), 1e-7)
assert close(fmax_numeric(lambda x: two_port(x, dev)), fmax, 1e-7)

# ---- headline formula and the threshold for f_max = f_T
feedback = 2 * np.pi * ft0 * dev["Cgd"]
headline = ft0 / (2 * np.sqrt(dev["Rg"] * (dev["gds"] + feedback)))
assert close(fmax_numeric(lambda x: two_port(x, bare)), headline, 1e-7)
critical_Rg = 1 / (4 * (dev["gds"] + feedback))
assert close(fmax_numeric(lambda x: two_port(x, dict(bare, Rg=critical_Rg))),
             ft0, 1e-7)

# ---- current gain ignores Rg always, and gds when contacts are absent
probe = 50 * GHZ
Yp = two_port(probe, dev)
h_probe = current_gain(Yp)
assert close(current_gain(two_port(probe, dict(dev, Rg=3.0))), h_probe, 1e-9)
assert close(current_gain(two_port(probe, dict(bare, gds=1e-4))),
             current_gain(two_port(probe, bare)), 1e-9)
crossing = brentq(lambda f: current_gain(two_port(f, dev)) - 1,
                  0.5 * ft, 3 * ft)

# ---- meaning of f_max: U = 1 and best matched gain = 1
assert close(unilateral_gain(two_port(fmax, dev)), 1, 1e-7)
gain_at_fmax = best_matched_gain(two_port(fmax, dev))
gain_probe = best_matched_gain(Yp)
assert close(gain_at_fmax, 1, 1e-5)
assert h_probe > 1 and gain_probe < 1 and passivity_margin(Yp) > 0

# ---- one-third rule of the gate finger, then the full distributed gate
line_R = 3 * dev["Rg"]
assert close(unilateral_gain(sliced_gate(1e8, dev, line_R)),
             unilateral_gain(two_port(1e8, dev)), 2e-3)
fmax_line = fmax_numeric(lambda x: sliced_gate(x, dev, line_R))
assert fmax_line < 0.5 * ft

# ---- origin of weak saturation: low-field drift, with and without a gap
oxide, eps_r, overdrive = 10e-9, 8.0, 1.0
C_area = eps_r * const.epsilon_0 / oxide
n_residual = 5e15
u0 = const.e * n_residual / C_area
phi = const.k * 300 / const.e


def gapless(u):
    return np.sqrt(u0**2 + u**2)


def gapped(u):
    return phi * np.log1p(np.exp(u / phi))


def drift_gain(charge, vd):
    return charge(overdrive) / charge(overdrive - vd) - 1


def drift_current(charge, vg, vd):
    return quad(lambda v: charge(vg - v), 0, vd, epsabs=1e-13,
                epsrel=1e-12, limit=300)[0]


h = 1e-4
for charge, vd in ((gapless, 0.5), (gapless, 1.0), (gapless, 1.5),
                   (gapped, 0.5), (gapped, 1.0)):
    dg = (drift_current(charge, overdrive + h, vd)
          - drift_current(charge, overdrive - h, vd))
    dd = (drift_current(charge, overdrive, vd + h)
          - drift_current(charge, overdrive, vd - h))
    assert close(dg / dd, drift_gain(charge, vd), 1e-3)
peak_gain = max(drift_gain(gapless, v) for v in np.linspace(0.01, 2, 2000))
assert close(peak_gain, gapless(overdrive) / u0 - 1, 1e-3)
assert drift_gain(gapped, 1.5) > 1e3 * peak_gain

# ---- sizes of neglected effects (rough inputs)
vds, current, speed = 0.5, 0.6e-3 * um, 2e5
slow = dict(Ri=vds / current / 3, tau=length / speed)
fmax_slow = fmax_numeric(lambda x: two_port(x, dict(dev, **slow)))
six = dict(dev, Rg=gate_resistance(6))
fmax_six_slow = fmax_numeric(lambda x: two_port(x, dict(six, **slow)))
k_SiC, interface, metal_slope = 350.0, 5e7, 0.004
flux = vds * current / (length * width)
rise_SiC = flux / (np.pi * k_SiC) * (length * np.arcsinh(width / length)
                                   + width * np.arcsinh(length / width))
rise = rise_SiC + flux / interface
fmax_hot = fmax_formula(dict(dev, Rg=dev["Rg"] * (1 + metal_slope * rise)))
n_source = C_area * overdrive / const.e
C_quantum = 2 * const.e**2 * np.sqrt(n_source / np.pi) / (const.hbar * 1e6)

# ---- printed numbers
print(f"gate length {length*1e9:.0f} nm, width {um:.0f} um, "
      f"gate metal {sheet:.0f} ohm/square")
print(f"gm {dev['gm']*1e3:.1f} mS, gds {dev['gds']*1e3:.1f} mS, "
      f"gm/gds {dev['gm']/dev['gds']:.2f}")
print(f"Cgs {dev['Cgs']*1e15:.1f} fF, Cgd {dev['Cgd']*1e15:.1f} fF")
print(f"gate end to end {line_R:.0f} ohm, Rg {dev['Rg']:.0f} ohm, "
      f"Rs = Rd = {dev['Rs']:.2f} ohm")
print("-- without contact resistance")
print(f"f_T {ft0/GHZ:.1f} GHz, f_max {fmax0/GHZ:.1f} GHz")
print(f"2 pi f_T Cgd {feedback*1e3:.2f} mS")
print(f"4 Rg (gds + 2 pi f_T Cgd) = {dev['Rg']/critical_Rg:.2f}")
print(f"Rg at which f_max = f_T: {critical_Rg:.1f} ohm")
print("-- with contact resistance")
print(f"f_T {ft/GHZ:.1f} GHz, f_max {fmax/GHZ:.1f} GHz, "
      f"ratio f_max/f_T {fmax/ft:.3f}")
print(f"true crossing |h21| = 1 at {crossing/GHZ:.1f} GHz")
print(f"best matched power gain at f_max {gain_at_fmax:.5f}")
print(f"at {probe/GHZ:.0f} GHz: current gain {h_probe:.2f}, "
      f"U {unilateral_gain(Yp):.3f}")
print(f"at {probe/GHZ:.0f} GHz: best matched power gain {gain_probe:.3f}")
print("-- one cause changed at a time")
for label, change in (("gds/10", dict(gds=dev["gds"] / 10)),
                      ("Rg/10", dict(Rg=dev["Rg"] / 10)),
                      ("both/10", dict(gds=dev["gds"] / 10,
                                       Rg=dev["Rg"] / 10))):
    d = dict(dev, **change)
    print(f"{label}: f_T {ft_formula(d)/GHZ:.1f} GHz, "
          f"f_max {fmax_formula(d)/GHZ:.1f} GHz")
print("-- same total width, more gate fingers")
for n in (1, 2, 3, 6):
    d = dict(dev, Rg=gate_resistance(n))
    print(f"{n} fingers: Rg {d['Rg']:.2f} ohm, f_T {ft_formula(d)/GHZ:.1f} "
          f"GHz, f_max {fmax_formula(d)/GHZ:.1f} GHz")
print("-- low-field drift: gm/gds at 1 V overdrive")
print(f"oxide {oxide*1e9:.0f} nm, eps_r {eps_r:.0f}, "
      f"{C_area*100:.3f} uF/cm2, residual {n_residual/1e4:.1e} /cm2")
for vd in (0.5, 1.0, 1.5):
    print(f"Vds {vd:.1f} V: gapless {drift_gain(gapless, vd):.2f}, "
          f"gapped {drift_gain(gapped, vd):.3g}")
print(f"largest gapless gm/gds at any Vds {peak_gain:.2f}")
print("-- neglected effects")
print(f"distributed gate: f_max {fmax_line/GHZ:.1f} GHz")
print(f"inputs: Vds {vds:.1f} V, current {current*1e3:.0f} mA, "
      f"velocity {speed*100:.0e} cm/s")
print(f"Ri {slow['Ri']:.1f} ohm, delay {slow['tau']*1e12:.2f} ps: "
      f"f_max {fmax_slow/GHZ:.1f} GHz")
print(f"same Ri and delay, 6 fingers: f_max {fmax_six_slow/GHZ:.1f} GHz")
print(f"SiC {k_SiC:.0f} W/(m K), interface {interface/1e6:.0f} MW/(m2 K), "
      f"metal {metal_slope*100:.1f} %/K")
print(f"heating: SiC {rise_SiC:.1f} K, with interface {rise:.0f} K")
print(f"gate metal hotter by that: f_max {fmax_hot/GHZ:.1f} GHz")
print(f"quantum capacitance at source {C_quantum*100:.1f} uF/cm2")
print(f"it lowers the gate capacitance by "
      f"{100*C_area/(C_area+C_quantum):.0f} %")
print(f"oxide field at 1 V {overdrive/oxide/1e8:.1f} MV/cm")
print("done: every assertion held")
```

Printed output:

```
gate length 100 nm, width 30 um, gate metal 3 ohm/square
gm 15.0 mS, gds 9.0 mS, gm/gds 1.67
Cgs 15.0 fF, Cgd 9.0 fF
gate end to end 900 ohm, Rg 300 ohm, Rs = Rd = 6.67 ohm
-- without contact resistance
f_T 99.5 GHz, f_max 23.7 GHz
2 pi f_T Cgd 5.63 mS
4 Rg (gds + 2 pi f_T Cgd) = 17.55
Rg at which f_max = f_T: 17.1 ohm
-- with contact resistance
f_T 83.2 GHz, f_max 21.6 GHz, ratio f_max/f_T 0.260
true crossing |h21| = 1 at 92.4 GHz
best matched power gain at f_max 1.00000
at 50 GHz: current gain 1.72, U 0.186
at 50 GHz: best matched power gain 0.195
-- one cause changed at a time
gds/10: f_T 91.5 GHz, f_max 33.9 GHz
Rg/10: f_T 83.2 GHz, f_max 65.2 GHz
both/10: f_T 91.5 GHz, f_max 102.0 GHz
-- same total width, more gate fingers
1 fingers: Rg 300.00 ohm, f_T 83.2 GHz, f_max 21.6 GHz
2 fingers: Rg 75.00 ohm, f_T 83.2 GHz, f_max 42.5 GHz
3 fingers: Rg 33.33 ohm, f_T 83.2 GHz, f_max 62.2 GHz
6 fingers: Rg 8.33 ohm, f_T 83.2 GHz, f_max 110.3 GHz
-- low-field drift: gm/gds at 1 V overdrive
oxide 10 nm, eps_r 8, 0.708 uF/cm2, residual 5.0e+11 /cm2
Vds 0.5 V: gapless 0.96, gapped 1
Vds 1.0 V: gapless 7.90, gapped 54.8
Vds 1.5 V: gapless 0.96, gapped 9.71e+09
largest gapless gm/gds at any Vds 7.90
-- neglected effects
distributed gate: f_max 22.2 GHz
inputs: Vds 0.5 V, current 18 mA, velocity 2e+07 cm/s
Ri 9.3 ohm, delay 0.50 ps: f_max 21.5 GHz
same Ri and delay, 6 fingers: f_max 103.2 GHz
SiC 350 W/(m K), interface 50 MW/(m2 K), metal 0.4 %/K
heating: SiC 2.0 K, with interface 62 K
gate metal hotter by that: f_max 19.4 GHz
quantum capacitance at source 5.8 uF/cm2
it lowers the gate capacitance by 11 %
oxide field at 1 V 1.0 MV/cm
done: every assertion held
```
